\section*{Question: why is my trap depth from telegraph time constants wrong?}

I am working through an exercise on a slow trap in the tunnel oxide of an n-channel floating-gate NOR cell of the 65 nm generation at $T=300$ K. The cell is a model, and all its parameters are assumed: tunnel oxide thickness $t=10$ nm, relative permittivities 4 for the oxide and 12 for the silicon, uniform p-type doping $N_A=10^{18}\,\mathrm{cm^{-3}}$, intrinsic density $n_i=10^{10}\,\mathrm{cm^{-3}}$, and flat band at a control-gate voltage $V_0=0$ V. Of the total capacitance of the floating gate, a fraction $g=0.6$ (the coupling ratio) goes to the control gate, a fraction $b=0.3$ to the channel, and the rest to grounded electrodes.

The drain current switches between two levels as the trap captures and emits an electron. The exercise gives these made-up mean times at two control-gate voltages:

\begin{center}
\begin{tabular}{cccc}
reading & $V_{CG}$ (V) & $\tau_c$ (ms) & $\tau_e$ (ms) \\
\hline
1 & 3.3 & 24 & 10 \\
2 & 3.4 & 6 & 12
\end{tabular}
\end{center}

Between the two biases the model's drain current, taken with the trap empty, rises by a factor $K=4.02$. To get the distance $x$ of the trap from the channel I used
\begin{equation*}
\frac{d\ln(\tau_c/\tau_e)}{dV_{CG}}=-\frac{qg}{kT}\,\frac{x}{t}
\end{equation*}
and found 6.76 nm. That answer is wrong, but I cannot find a mistake in the algebra. Which line fails, could I have seen it from the data, and what is the right depth?

\section*{Answer}

The formula belongs to a channel whose surface potential is pinned, and both of your biases lie below the threshold voltage, which is 3.79 V in this cell. There the surface potential follows the gate and carries the trap level with it. The formula counts that movement as depth. The depth that fits your readings in this model is 1.15 nm.

\subsection*{Premises and conventions}

The electrostatics is one-dimensional, so the lateral size of the cell enters through $g$ and $b$. Source, drain and body are grounded, apart from a vanishingly small drain voltage that senses the channel, and the silicon has a single Fermi level $E_F$. Its carriers are classical and obey Boltzmann statistics, and their mobility is constant. The floating gate is an equipotential whose stored charge stays fixed during the readings. The field in the tunnel oxide is uniform.

The elementary charge is $q>0$, and $\phi_t=kT/q=25.9$ mV. Potentials are measured from the neutral bulk. The surface potential $\psi_s$ is positive towards inversion, and $u=\psi_s/\phi_t$. The voltage across the tunnel oxide, $V_{ox}$, is positive when the potential rises towards the floating gate. The trap lies at a distance $x$ from the silicon surface, with $0\le x\le t$.

The trap exchanges electrons with the channel and with no other electrode. Its level $E_T$ is tied to the local band edge of the oxide. The energy due to the trapped electron's own field is taken as independent of bias, and $\psi_s$ and $V_{ox}$ refer to the empty trap. The capture time $\tau_c$ is the mean time spent empty, and the emission time $\tau_e$ is the mean time spent filled. I write $r=\tau_c/\tau_e$, and $\Delta$ means reading 2 minus reading 1. Your data give $r_1=2.4$ and $r_2=0.50$, so that
\begin{equation}
\Lambda\equiv\ln\frac{r_1}{r_2}=1.569,\qquad \Delta V_{CG}=100\ \mathrm{mV}.
\tag{1}
\end{equation}

\subsection*{The wrong attempt}

\textbf{This derivation is wrong for your readings, and so is the depth at its end.} One of its five lines is at fault, and the lines after it inherit the fault.

The trap is filled for a fraction $\tau_e/(\tau_c+\tau_e)$ of the time. In equilibrium this fraction equals the Fermi occupation $1/[1+\eta\,e^{(E_T-E_F)/kT}]$, where $\eta$ is a constant degeneracy factor. Solving for the ratio of the times gives
\begin{equation}
r=\eta\exp\!\left(\frac{E_T-E_F}{kT}\right).
\tag{W1}
\end{equation}
The potential at the trap is $\psi_s+(x/t)V_{ox}$, and an electron's energy falls as the potential rises. With $E_0$ the value of $E_T-E_F$ at flat band,
\begin{equation}
E_T-E_F=E_0-q\psi_s-q\,\frac{x}{t}\,V_{ox}.
\tag{W2}
\end{equation}
The cell carries a current, so a channel exists. Treat that channel as a grounded metal plate. The floating gate then moves by $g$ times the control-gate step, and the whole of this movement falls across the tunnel oxide:
\begin{equation}
\frac{d\psi_s}{dV_{CG}}=0,\qquad \frac{dV_{ox}}{dV_{CG}}=g.
\tag{W3}
\end{equation}
Differentiating the logarithm of (W1) with the help of (W2) and (W3) removes $\eta$ and $E_0$:
\begin{equation}
\frac{d\ln r}{dV_{CG}}=-\frac{qg}{kT}\,\frac{x}{t}.
\tag{W4}
\end{equation}
The readings give a slope $-\Lambda/\Delta V_{CG}=-15.7\ \mathrm{V^{-1}}$. Calling the depth obtained in this way $x_{\mathrm{app}}$, we find
\begin{equation}
x_{\mathrm{app}}=t\,\frac{\phi_t\Lambda}{g\,\Delta V_{CG}}=6.76\ \mathrm{nm}\qquad\text{(wrong)}.
\tag{W5}
\end{equation}
This puts the trap nearer to the floating gate than to the channel. The value is positive and smaller than $t$, so a check of sign and range does not expose it.

\subsection*{The symptom}

Compare the time ratio with the drain current. Over the same gate step, $r$ falls by a factor 4.80 and the current rises by a factor 4.02. The product $I_D\,r$ changes by a factor of 0.838. On a logarithmic scale, the rise of the current matches 88.8 per cent of the fall of $r$. \emph{The time ratio is close to following the inverse of the drain current.}

To see what this means, relate the current to the surface potential. The electron density at the surface is $n_s=(n_i^2/N_A)\,e^{u}$. For the two readings, take the surface field $\mathcal E_s$ as constant across the thin layer that holds the electrons. Their density then decays with the distance $z$ into the silicon as $n_s\exp(-\mathcal E_s z/\phi_t)$, and its integral over $z$ is $n_s\phi_t/\mathcal E_s$. At constant mobility and small drain voltage the current is proportional to this sheet density:
\begin{equation}
I_D\propto\frac{e^{u}}{\mathcal E_s},\qquad
\Delta u=\ln K+\ln\frac{\mathcal E_{s,2}}{\mathcal E_{s,1}}.
\tag{2}
\end{equation}
The surface field grows with the gate voltage, as (5) and (7) below show. The last logarithm is therefore positive, and
\begin{equation}
\Delta\psi_s>\phi_t\ln K=36.0\ \mathrm{mV}.
\tag{3}
\end{equation}
The attempt took $\Delta\psi_s$ to be zero, and your own current ratio contradicts it.

A control case shows how much this matters. Put a trap right at the interface, $x=0$. By (W1) and (W2) its time ratio is proportional to $e^{-u}$, that is to $1/n_s$, so by (3) it falls by more than the factor $K$ between your two biases. Feed that fall into (W5), and the recipe reports a depth of more than 6.00 nm for a trap whose depth is zero. Most of your 6.76 nm would thus appear without any distance between trap and channel.

\subsection*{The faulty line}

The fault is in (W3). Line (W1) expresses equilibrium and line (W2) a uniform oxide field, and both hold on either side of threshold under the premises above. Line (W3) needs more: the silicon must be able to supply the extra charge demanded by the gate with a vanishing change of its surface potential. A measurable current does not establish this. Below threshold the gate charge is balanced by widening the depletion layer, and a wider depletion layer has a larger potential drop across it.

Line (W3) therefore errs twice. It discards the term $-q\,\Delta\psi_s$ of (W2), which shifts every trap by the same amount whatever its depth. It also assigns the full $g\,\Delta V_{CG}$ to the oxide, although part of the step is taken up by the silicon. The mended derivation keeps (W1) and (W2) and replaces (W3) by the charge balance of the cell.

\subsection*{The mended derivation}

\textbf{The floating gate.} Let $C_{CG}$, $C_{ox}$ and $C_p$ be its capacitances to the control gate, to the channel and to the grounded electrodes. Their sum is $C_T$, so $g=C_{CG}/C_T$ and $b=C_{ox}/C_T$. Its voltage is $V_{FG}=V_{FB}+\psi_s+V_{ox}$, where $V_{FB}$ is its value at flat band. With the remaining contact potentials absorbed into the constant $Q_{FG}$, the stored charge is
\begin{equation}
Q_{FG}=C_{CG}\,(V_{FG}-V_{CG})+C_{ox}V_{ox}+C_pV_{FG}.
\tag{4}
\end{equation}
Insert $V_{FG}$, divide by $C_T$ and use $(C_{CG}+C_p)/C_T=1-b$. The result is
\begin{equation}
g\,(V_{CG}-V_0)=(1-b)\,\psi_s+V_{ox},
\tag{5}
\end{equation}
with $gV_0=(1-b)V_{FB}-Q_{FG}/C_T$. The factor $1-b$ appears because a rising channel potential pulls the floating gate up through $C_{ox}$.

\textbf{The silicon.} Take $N_A$ as the hole density of the neutral bulk, and put $\kappa=(n_i/N_A)^2$. At a point where the potential is $\psi=v\phi_t$, the charge density is
\begin{equation*}
\rho=-qN_A\left[1-e^{-v}+\kappa\,(e^{v}-1)\right].
\end{equation*}
Let $\varepsilon_s$ and $\varepsilon_{ox}$ be the absolute permittivities. Multiply Poisson's equation $\varepsilon_s\psi''=-\rho$ by $\psi'$ and integrate from the bulk, where the field vanishes, to the surface:
\begin{equation}
\tfrac12\varepsilon_s\mathcal E_s^2=N_AkT\,f(u)^2,\qquad
f(u)^2=e^{-u}+u-1+\kappa\,(e^{u}-u-1).
\tag{6}
\end{equation}
The displacement is continuous at the interface, $\varepsilon_{ox}V_{ox}/t=\varepsilon_s\mathcal E_s$, so for $u>0$
\begin{equation}
V_{ox}=V_a\,f(u),\qquad
V_a=\frac{t\sqrt{2\varepsilon_sN_AkT}}{\varepsilon_{ox}}=0.265\ \mathrm{V}.
\tag{7}
\end{equation}
The derivative of $f^2$ is the bracket in $\rho$, which is positive for $u>0$. Hence (5) and (7) give one value of $u$ for each $V_{CG}>V_0$, and $\psi_s$, $V_{ox}$ and $\mathcal E_s$ all increase with the gate voltage. Define threshold by $n_s=N_A$, which means $u=2\ln(N_A/n_i)$ or $\psi_s=0.952$ V. Equations (5) and (7) then give the threshold voltage $V_T=3.79$ V quoted at the start.

\textbf{How a gate step divides.} Define
\begin{equation}
m=1+\frac{dV_{ox}}{d\psi_s}
=1+\frac{V_a}{\phi_t}\,\frac{1-e^{-u}+\kappa\,(e^{u}-1)}{2f(u)}.
\tag{8}
\end{equation}
By Gauss's law, $m-1$ is the differential capacitance of the silicon divided by that of the tunnel oxide. Differentiating (5) gives $g\,dV_{CG}=(m-b)\,d\psi_s$, so the correct form of (W3) is
\begin{equation}
\frac{d\psi_s}{dV_{CG}}=\frac{g}{m-b},\qquad
\frac{dV_{ox}}{dV_{CG}}=\frac{g\,(m-1)}{m-b}.
\tag{9}
\end{equation}

\textbf{The slope.} Combining (9) with (W1) and (W2) gives
\begin{equation}
\boxed{\;\frac{d\ln r}{dV_{CG}}=-\frac{qg}{kT}\;\frac{1+(m-1)\,x/t}{m-b}\;}
\tag{10}
\end{equation}
The first term of the numerator comes from the moving surface potential and holds no information on $x$. The second comes from the oxide field and is proportional to $x$.

As $m\to\infty$, equation (9) turns into (W3) and equation (10) into your formula. The two parts of $f^2$ show when $m$ becomes large. Keeping the depletion part $u-1$ gives $m-1=V_a/(2\phi_t\sqrt{u-1})$, which falls slowly as the gate voltage rises. Keeping the inversion part $\kappa e^u$ gives $m-1=V_{ox}/(2\phi_t)$, which grows in proportion to the oxide voltage. Your formula is thus the strong-inversion limit of (10).

\textbf{The depth from two readings.} Equations (W2) and (5) are linear in $\psi_s$ and $V_{ox}$, so they apply to a finite step as they stand:
\begin{equation}
\phi_t\Lambda=\Delta\psi_s+\frac{x}{t}\,\Delta V_{ox},\qquad
g\,\Delta V_{CG}=(1-b)\,\Delta\psi_s+\Delta V_{ox}.
\tag{11}
\end{equation}
Eliminating $\Delta V_{ox}$ gives
\begin{equation}
x=t\,\frac{\phi_t\Lambda-\Delta\psi_s}{g\,\Delta V_{CG}-(1-b)\,\Delta\psi_s}.
\tag{12}
\end{equation}
Setting $\Delta\psi_s=0$ here returns (W5).

Solving (5) and (7) at your two biases gives $\psi_s=0.7820$ V and $\psi_s=0.8186$ V, both below the threshold value. The steps are $\Delta\psi_s=36.61$ mV and $\Delta V_{ox}=34.37$ mV. With these solutions, (2) gives the current ratio $K=4.02$ that you quote. The trap level drops by $q$ times $\phi_t\Lambda=40.55$ mV, of which the surface potential supplies 90.3 per cent. The remaining 3.94 mV is the part due to depth, and (12) gives
\begin{equation}
x=1.15\ \mathrm{nm}.
\tag{13}
\end{equation}
The model's trap is much nearer to the channel than to the floating gate.

\subsection*{The size of the error}

The wrong answer exceeds (13) by 5.61 nm, or by a factor of 5.89. To see how this depends on the cell, equate the true slope (10) to the slope that (W4) assigns to a depth $x_{\mathrm{app}}$:
\begin{equation}
x_{\mathrm{app}}=\frac{t+(m-1)\,x}{m-b},\qquad
x_{\mathrm{app}}-x=\frac{t-(1-b)\,x}{m-b}.
\tag{14}
\end{equation}
By (11), the same relations hold for a finite step if $m$ is replaced by $1+\Delta V_{ox}/\Delta\psi_s$, which is 1.94 for your readings. Since $x\le t$, $0<b<1$ and $m>1$, the error is positive: the pinned formula overestimates the depth of every trap that satisfies the premises.

The error has an offset, so a constant scale factor cannot remove it. Between your two biases, a trap at the interface would be reported at $t/(m-b)=6.10$ nm. A trap at $x=t$ would be reported at $mt/(m-b)=11.8$ nm, which is outside the oxide.

Equation (14) also supplies a second symptom. A fixed trap has one depth, but $x_{\mathrm{app}}$ changes with bias through $m$. The table follows the trap of (13) through threshold, using the local value (8) of $m$.

\begin{center}
\begin{tabular}{ccccc}
$V_{CG}$ (V) & $\psi_s$ (V) & $m$ & $d\psi_s/dV_{CG}$ & $x_{\mathrm{app}}$ (nm) \\
\hline
3.0 & 0.675 & 2.02 & 0.348 & 6.49 \\
3.6 & 0.892 & 1.97 & 0.359 & 6.66 \\
4.0 & 0.990 & 5.17 & 0.123 & 3.04 \\
5.0 & 1.044 & 21.9 & 0.0277 & 1.57 \\
7.0 & 1.078 & 52.0 & 0.0116 & 1.32
\end{tabular}
\end{center}

The apparent depth drops across threshold and approaches the true depth from above. By (14), the relative error stays below a tolerance $\delta$ when
\begin{equation}
m>b+\frac{1}{\delta}\left(\frac{t}{x}-1+b\right).
\tag{15}
\end{equation}
This is the quantitative meaning of a nearly pinned surface, and it is harder to meet the shallower the trap is. For your trap, a tolerance of 10 per cent requires $m>80.5$. Even the last row of the table falls short of that, and its depth is too large by 16 per cent.

Raising the gate voltage also drives the trap towards permanent occupation. Extending (11) from reading 2 to the last row gives $r=3.4 \times 10^{-9}$, so the trap would be empty for about that fraction of the time. Equation (12) lets you work at the biases where the two times are comparable, at the price of needing $\Delta\psi_s$.

To find that price, differentiate (12) at fixed readings, $t$, $g$ and $b$:
\begin{equation}
\frac{\partial x}{\partial(\Delta\psi_s)}=-\frac{t-(1-b)\,x}{\Delta V_{ox}}.
\tag{16}
\end{equation}
To first order, overestimating $\Delta\psi_s$ by 1 per cent lowers the extracted depth by 0.098 nm. The negative sign in (16) also turns the lower bound (3) on $\Delta\psi_s$ into an upper bound on $x$. Inserting $\phi_t\ln K$ for $\Delta\psi_s$ in (12) gives
\begin{equation}
x<t\,\frac{\phi_t\,(\Lambda-\ln K)}{g\,\Delta V_{CG}-(1-b)\,\phi_t\ln K}=1.31\ \mathrm{nm}.
\tag{17}
\end{equation}
This bound uses the four times, the current ratio, the gate step, $T$, $t$, $g$ and $b$, and needs neither the doping nor the flat-band voltage. It admits the mended depth of 1.15 nm and excludes the 6.76 nm of the attempt.